# How a nearby positive charge can stiffen the CO bond: verification in Python

```python
# Result under test: a positive charge q on the carbon side of CO can shorten and
# stiffen the bond without removing any 5-sigma electron. To first order in q
#   dk/dq = phi'' - g*phi'/k
# r: bond length; k, g: second and third derivatives of the energy of free CO;
# phi(r): potential of free CO at the charge site, a distance D from the fixed
# centre of mass. The z axis runs from C to O. Atomic units unless printed.
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, cc, lib

lib.num_threads(1)
MASS_C, MASS_O = 12.0, 15.994915          # isotopic masses in u
TOTAL = MASS_C + MASS_O
U_TO_ME = const.atomic_mass / const.m_e
REDUCED = MASS_C * MASS_O / TOTAL * U_TO_ME
TO_CM = const.physical_constants["hartree-inverse meter relationship"][0] / 100
MID, STEP = 2.09, 0.05
GRID = np.arange(-2, 3)
BONDS = MID + STEP * GRID


def valence_basis(symbol):
    return [s for s in gto.basis.load("def2-tzvp", symbol) if s[0] < 3]


BASIS = {"C": valence_basis("C"), "O": valence_basis("O"), "Sr": "def2-svp"}


def positions(r):
    return -r * MASS_O / TOTAL, r * MASS_C / TOTAL


def build(r, sr_distance=None, basis=None):
    zc, zo = positions(r)
    atoms = [("C", (0, 0, zc)), ("O", (0, 0, zo))]
    chosen = dict(BASIS if basis is None else basis)
    if sr_distance is None:
        chosen.pop("Sr", None)
        return gto.M(atom=atoms, basis=chosen, unit="Bohr", verbose=0)
    atoms.append(("Sr", (0, 0, -sr_distance)))
    return gto.M(atom=atoms, basis=chosen, ecp={"Sr": "def2-svp"},
                 charge=2, unit="Bohr", verbose=0)


def solve(mol, eri, hcore, guess=None, removed=0.0):
    mf = scf.RHF(mol)
    mf._eri = eri
    mf.get_hcore = lambda *args: hcore
    mf.conv_tol = 1e-11
    mf.max_cycle = 100
    if removed:
        occupation = np.zeros(mol.nao)
        occupation[:7] = 2.0
        occupation[6] -= removed
        mf.get_occ = lambda *args, **kwargs: occupation.copy()
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def inverse_distance(mol, z):
    with mol.with_rinv_origin((0.0, 0.0, z)):
        return mol.intor("int1e_rinv")


def derivative(values, r, order):
    values = np.asarray(values)
    poly = np.polyfit(GRID, values - values[2], 4)
    return np.polyval(np.polyder(poly, order), (r - MID) / STEP) / STEP**order


def well(energies):
    r = MID
    for _ in range(30):
        r -= derivative(energies, r, 1) / derivative(energies, r, 2)
    assert BONDS[0] < r < BONDS[-1]
    k = derivative(energies, r, 2)
    return r, k, np.sqrt(k / REDUCED) * TO_CM


def pi_pair(mf):
    e = mf.mo_energy[:7]
    first = int(np.argmin(np.diff(e)))
    assert e[first + 1] - e[first] < 1e-5
    return [first, first + 1]


def pi_centroid(mf, r):
    # fractional position along the bond: 0 at C, 1 at O
    orbitals = mf.mo_coeff[:, pi_pair(mf)]
    z = mf.mol.intor("int1e_r")[2]
    mean_z = np.einsum("pi,pq,qi->", orbitals, z, orbitals) / 2
    return (mean_z - positions(r)[0]) / r


def strontium_run(r, distance):
    mol = build(r, distance)
    assert mol.nelectron == 22
    return solve(mol, mol.intor("int2e", aosym="s8"), scf.hf.get_hcore(mol))


# Distance of Sr2+ from the CO centre of mass, at fixed CO length
trial = np.array([5.8, 6.4, 7.0, 7.6])
trial_energy = np.array([strontium_run(MID, d).e_tot for d in trial])
cubic = np.polyfit(trial - 6.7, trial_energy - trial_energy[0], 3)
roots = np.roots(np.polyder(cubic))
minimum = [x.real + 6.7 for x in roots if abs(x.imag) < 1e-10
           and np.polyval(np.polyder(cubic, 2), x.real) > 0]
assert len(minimum) == 1 and trial[0] < minimum[0] < trial[-1]
D = round(float(minimum[0]), 1)

# CO alone, with point charges, and with a slightly depleted 5-sigma orbital
SMALL_Q, SMALL_N, BIG_Q = 0.1, 0.02, 2.0
names = ["free", "q+", "q-", "C side", "O side", "n+", "n-", "cc free", "cc C side"]
curve = {name: [] for name in names}
phi, dipole, eps_5sigma = [], [], []
for index, r in enumerate(BONDS):
    mol = build(r)
    eri = mol.intor("int2e", aosym="s8")
    h0 = scf.hf.get_hcore(mol)
    zc, zo = positions(r)
    free = solve(mol, eri, h0)
    dm = free.make_rdm1()
    curve["free"].append(free.e_tot)
    sigma = max(i for i in range(7) if i not in pi_pair(free))
    assert sigma == 6
    eps_5sigma.append(free.mo_energy[sigma])
    dipole.append(6 * zc + 8 * zo - np.sum(dm * mol.intor("int1e_r")[2]))
    for name, q, site in [("q+", SMALL_Q, -D), ("q-", -SMALL_Q, -D),
                          ("C side", BIG_Q, -D), ("O side", BIG_Q, D)]:
        attraction = inverse_distance(mol, site)
        nuclear = 6 / abs(zc - site) + 8 / abs(zo - site)
        if name == "q+":
            phi.append(nuclear - np.sum(dm * attraction))
        charged = solve(mol, eri, h0 - q * attraction, dm)
        curve[name].append(charged.e_tot + q * nuclear)
        if name == "C side":
            for label, reference in [("cc free", free), ("cc C side", charged)]:
                coupled = cc.CCSD(reference, frozen=2)
                coupled.conv_tol = 1e-9
                coupled.kernel()
                assert coupled.converged
                base = curve[label[3:]][-1]
                curve[label].append(base + coupled.e_corr)
            if index == 2:
                centroid_free = pi_centroid(free, r)
                centroid_charge = pi_centroid(charged, r)
    for name, n in [("n+", SMALL_N), ("n-", -SMALL_N)]:
        curve[name].append(solve(mol, eri, h0, dm, removed=n).e_tot)

result = {name: well(values) for name, values in curve.items()}
r0, k0, w0 = result["free"]
g0 = derivative(curve["free"], r0, 3)
phi1, phi2 = derivative(phi, r0, 1), derivative(phi, r0, 2)
mu1 = derivative(dipole, r0, 1)
dk_dq = phi2 - g0 * phi1 / k0
dk_dq_relaxed = (result["q+"][1] - result["q-"][1]) / (2 * SMALL_Q)
assert g0 < 0 and mu1 < 0 and phi1 > 0
assert abs(dk_dq_relaxed - dk_dq) < 0.02 * abs(dk_dq)

frozen = well(np.array(curve["free"]) + BIG_Q * np.array(phi))
assert frozen[0] < r0 and frozen[2] > w0
assert result["C side"][0] < r0 and result["C side"][2] > w0
assert result["O side"][0] > r0 and result["O side"][2] < w0
assert result["cc C side"][0] < result["cc free"][0]
assert result["cc C side"][2] > result["cc free"][2]
assert centroid_free > 0.5 and centroid_charge < centroid_free

# Response to loss of 5-sigma electrons, from orbital energies and directly
eps1, eps2 = derivative(eps_5sigma, r0, 1), derivative(eps_5sigma, r0, 2)
dk_dn = -eps2 + g0 * eps1 / k0
dk_dn_direct = (result["n+"][1] - result["n-"][1]) / (2 * SMALL_N)
assert abs(dk_dn_direct - dk_dn) < 0.02 * abs(dk_dn) + 1e-3


# Force of the field-induced density on the nuclei. Tight p and d functions
# are needed because this force samples the density close to each nucleus.
def force_basis(symbol):
    shells = []
    for l in range(3):
        exps = {row[0] for s in valence_basis(symbol) if s[0] == l for row in s[1:]}
        if l > 0:
            exps |= {max(exps) * 3.3, max(exps) * 11.0}
        shells += [[l, [x, 1.0]] for x in sorted(exps, reverse=True)]
    return shells


mol = build(r0, basis={"C": force_basis("C"), "O": force_basis("O")})
eri = mol.intor("int2e", aosym="s8")
h0, z_matrix = scf.hf.get_hcore(mol), mol.intor("int1e_r")[2]
FIELD = 0.002
plus = solve(mol, eri, h0 + FIELD * z_matrix)
minus = solve(mol, eri, h0 - FIELD * z_matrix, plus.make_rdm1())
induced = (plus.make_rdm1() - minus.make_rdm1()) / (2 * FIELD)
density_force = []
for charge, z in zip((6, 8), positions(r0)):
    shift = 1e-3
    slope = inverse_distance(mol, z + shift) - inverse_distance(mol, z - shift)
    density_force.append(charge * np.sum(induced * slope) / (2 * shift))
polarised = (MASS_C * density_force[1] - MASS_O * density_force[0]) / TOTAL
direct = (8 * MASS_C - 6 * MASS_O) / TOTAL
# The tolerance covers the incompleteness of the basis near the nuclei.
assert abs(polarised + direct - mu1) < 0.15 * abs(mu1)
assert abs(direct) < 0.01 * abs(polarised)

# The actual Sr2+ ion at the same distance
sr_runs = [strontium_run(r, D) for r in BONDS]
sr = well([mf.e_tot for mf in sr_runs])
middle = sr_runs[2]
start, stop = middle.mol.aoslice_by_atom()[2, 2:]
population = np.einsum("pq,qp->p", middle.make_rdm1(), middle.get_ovlp())
gained = population[start:stop].sum() - 8
share = (result["C side"][2] - w0) / (sr[2] - w0)
assert sr[0] < r0 and sr[2] > w0
assert 0.5 < share < 1.5


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Level: RHF, def2-TZVP without f on C,O; def2-SVP and ECP on Sr")
show("Reduced mass of 12C16O", REDUCED, "electron masses", 1)
show("Sr to CO centre of mass, scan minimum", minimum[0], "bohr", 3)
show("Distance D used", D, "bohr", 1)
show("Sr to C distance at free CO length", D + positions(r0)[0], "bohr", 3)
for label, data in [("Free CO", result["free"]),
                    ("Charge +2 at C side, frozen density", frozen),
                    ("Charge +2 at C side, relaxed", result["C side"]),
                    ("Charge +2 at O side, relaxed", result["O side"]),
                    ("Sr2+ at C side", sr),
                    ("CCSD free CO", result["cc free"]),
                    ("CCSD charge +2 at C side", result["cc C side"])]:
    reference = result["cc free"] if label.startswith("CCSD") else result["free"]
    print(f"{label}: r = {data[0]:.4f} bohr, k = {data[1]:.4f} hartree/bohr^2")
    print(f"   frequency {data[2]:.1f} cm^-1, shift {data[2]-reference[2]:+.1f} cm^-1")
show("Third derivative g", g0, "hartree/bohr^3")
show("phi' at r0", phi1, "hartree/(e bohr)", 5)
show("Dipole part of phi', -mu'/D^2", -mu1 / D**2, "hartree/(e bohr)", 5)
show("phi'' at r0", phi2, "hartree/(e bohr^2)", 5)
show("dk/dq, formula", dk_dq, "hartree/(e bohr^2)", 5)
show("dk/dq, relaxed calculations", dk_dq_relaxed, "hartree/(e bohr^2)", 5)
show("First-order length change for q=2", -BIG_Q * phi1 / k0, "bohr")
show("First-order shift for q=2", w0 * BIG_Q * dk_dq / (2 * k0), "cm^-1", 1)
show("Dipole derivative mu'", mu1, "e")
show("Uniform field: direct force on r per field", direct, "e", 5)
show("Uniform field: polarised-density force on r per field", polarised, "e")
show("Pi centroid, free (0 at C, 1 at O)", centroid_free, "")
show("Pi centroid, charge +2 at C side", centroid_charge, "")
show("5-sigma energy slope", eps1, "hartree/bohr", 5)
show("5-sigma energy curvature", eps2, "hartree/bohr^2", 5)
show("dk/dn for 5-sigma removal, formula", dk_dn, "hartree/bohr^2", 5)
show("dk/dn, fractional occupations", dk_dn_direct, "hartree/bohr^2", 5)
show("Shift per 0.1 electron removed", 0.1 * w0 * dk_dn / (2 * k0), "cm^-1", 1)
show("Mulliken electrons gained by Sr2+", gained, "", 3)
show("Point-charge shift / Sr2+ shift", share, "", 3)
print("every check passed")
```

Running it gives:

```
Level: RHF, def2-TZVP without f on C,O; def2-SVP and ECP on Sr
Reduced mass of 12C16O: 12498.1 electron masses
Sr to CO centre of mass, scan minimum: 6.698 bohr
Distance D used: 6.7 bohr
Sr to C distance at free CO length: 5.509 bohr
Free CO: r = 2.0853 bohr, k = 1.5217 hartree/bohr^2
   frequency 2421.7 cm^-1, shift +0.0 cm^-1
Charge +2 at C side, frozen density: r = 2.0567 bohr, k = 1.7142 hartree/bohr^2
   frequency 2570.4 cm^-1, shift +148.6 cm^-1
Charge +2 at C side, relaxed: r = 2.0667 bohr, k = 1.6399 hartree/bohr^2
   frequency 2514.0 cm^-1, shift +92.3 cm^-1
Charge +2 at O side, relaxed: r = 2.1181 bohr, k = 1.3327 hartree/bohr^2
   frequency 2266.4 cm^-1, shift -155.3 cm^-1
Sr2+ at C side: r = 2.0587 bohr, k = 1.6988 hartree/bohr^2
   frequency 2558.8 cm^-1, shift +137.0 cm^-1
CCSD free CO: r = 2.1321 bohr, k = 1.2677 hartree/bohr^2
   frequency 2210.4 cm^-1, shift +0.0 cm^-1
CCSD charge +2 at C side: r = 2.1211 bohr, k = 1.3158 hartree/bohr^2
   frequency 2252.0 cm^-1, shift +41.5 cm^-1
Third derivative g: -5.4808 hartree/bohr^3
phi' at r0: 0.02335 hartree/(e bohr)
Dipole part of phi', -mu'/D^2: 0.02215 hartree/(e bohr)
phi'' at r0: 0.01390 hartree/(e bohr^2)
dk/dq, formula: 0.09799 hartree/(e bohr^2)
dk/dq, relaxed calculations: 0.09798 hartree/(e bohr^2)
First-order length change for q=2: -0.0307 bohr
First-order shift for q=2: 155.9 cm^-1
Dipole derivative mu': -0.9944 e
Uniform field: direct force on r per field: 0.00109 e
Uniform field: polarised-density force on r per field: -0.9908 e
Pi centroid, free (0 at C, 1 at O): 0.7576
Pi centroid, charge +2 at C side: 0.7153
5-sigma energy slope: -0.06765 hartree/bohr
5-sigma energy curvature: 0.12179 hartree/bohr^2
dk/dn for 5-sigma removal, formula: 0.12188 hartree/bohr^2
dk/dn, fractional occupations: 0.12188 hartree/bohr^2
Shift per 0.1 electron removed: 9.7 cm^-1
Mulliken electrons gained by Sr2+: 0.092
Point-charge shift / Sr2+ shift: 0.674
every check passed
```
